# Optical-depth Monte Carlo for photon emission: table, time-step and cutoff biases: a program that tests the result

```python
# Optical-depth Monte Carlo for photon emission by an electron in a constant field
# (tree level, locally constant field).  xi = omega/energy, chi = gamma B/Bcr,
# dW/dxi = (alpha m/gamma) F,  F = [(2+xi^2/(1-xi)) K_2/3(d) - int_d^inf K_1/3]/(sqrt3 pi),
# d = 2 xi/(3 chi (1-xi)), w = d^(1/3), N = int F, P = int xi F, y = -ln(1-CDF).
# Tested: F against its time integral; soft laws N_< ~ xi0^(1/3), P_< ~ xi0^(4/3);
# table biases h^(4/3) (uniform xi) and h^2 (w against y); step biases of the schemes
# Bernoulli / discard / carry (one photon per step); cutoff biases; best cutoff.
# L = W(J-1) is the backward generator of the jump process gamma -> gamma(1-xi).
import numpy as np, mpmath as mp
from scipy import constants as sc
from scipy.special import kv, gamma as Gamma
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from numpy.polynomial import chebyshev as ch

rng = np.random.default_rng(12345)
E0, B, T, DT = 5.0, 2.0e5, 20.0, 1.0                       # GeV, tesla, fs, fs
BCR = sc.m_e**2*sc.c**2/(sc.e*sc.hbar)
MC2_HBAR = sc.m_e*sc.c**2/sc.hbar*1e-15                    # 1/fs
RATE0 = sc.alpha*MC2_HBAR
G0 = E0*1e9*sc.e/(sc.m_e*sc.c**2)
b = B/BCR
CHI0 = G0*b
r0 = RATE0/G0
WMAX, NORM = 4.0, np.sqrt(3)*np.pi
wg = np.linspace(0, WMAX, 2001)
tt = np.arange(0, 55.0, 0.1); tw = np.full(tt.size, 0.1); tw[0] = 0.05
IK = CubicSpline(wg, np.exp(-np.outer(wg**3, np.cosh(tt)-1)) @ (tw*np.cosh(tt/3)/np.cosh(tt)))
for d in (1e-3, 0.3, 5.0):
    ref = quad(lambda s: kv(1/3, s), d, d+60, epsabs=0, epsrel=1e-11, limit=200)[0]
    assert abs(IK(d**(1/3))*np.exp(-d)/ref-1) < 1e-8

def xi_of_w(w, chi):
    ad = 1.5*chi*w**3
    return ad/(1+ad)
def w_of_xi(xi, chi):
    return np.minimum((2*xi/(3*chi*np.maximum(1-xi, 1e-300)))**(1/3), WMAX)
def F_of_w(w, chi):
    d = w**3; ad = 1.5*chi*d
    return ((2+ad**2/(1+ad))*kv(2/3, d)-IK(w)*np.exp(-d))/NORM
def density(w, chi):                                       # F dxi/dw
    w = np.maximum(w, 1e-12)
    return F_of_w(w, chi)*4.5*chi*w**2/(1+1.5*chi*w**3)**2
gx, gw = np.polynomial.legendre.leggauss(100)
def moments(chi, xi0=None):                                # (N, P) below xi0
    top = WMAX if xi0 is None else w_of_xi(xi0, chi)
    w = top*(gx+1)/2; p = density(w, chi)*gw*top/2
    return p.sum(), (p*xi_of_w(w, chi)).sum()

def F_time_integral(xi, chi):                              # contour s = r exp(i pi/6)
    u = xi/(1-xi); ph = np.exp(1j*np.pi/6); R = 6*(24/(u*chi**2))**(1/3)
    e = lambda r: np.exp(1j*(u*r*ph/2+u*chi**2*(r*ph)**3/24))
    i1 = np.pi/6+quad(lambda r: e(r).imag/r, 0, R, epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    i2 = quad(lambda r: (r*ph**2*e(r)).imag, 0, R, epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    return i1/np.pi-0.5+chi**2/(4*np.pi)*(1-xi+1/(1-xi))*i2
for chi, xi in ((0.1, 0.01), (CHI0, 0.1), (CHI0, 0.5), (2.0, 0.7)):
    assert abs(F_time_integral(xi, chi)/F_of_w(w_of_xi(xi, chi), chi)-1) < 1e-7
nc, pc = moments(1e-4)
assert abs(nc/(5e-4/(2*np.sqrt(3)))-1) < 1e-3 and abs(pc/(2e-8/3)-1) < 1e-3
def log_quad(power, xi0):
    f = lambda l: np.exp((1+power)*l)*F_of_w(w_of_xi(np.exp(l), CHI0), CHI0)
    cuts = np.log(xi0)+np.array([-75., -20., -5., -1., -0.2, 0.])
    return sum(quad(f, cuts[i], cuts[i+1], epsabs=0, epsrel=1e-10, limit=200)[0] for i in range(5))
N0, P0 = moments(CHI0)
assert abs(log_quad(0, 1.0)/N0-1) < 1e-7 and abs(log_quad(1, 1.0)/P0-1) < 1e-7
A = Gamma(2/3)*(3*CHI0)**(2/3)/NORM
print(f"input: E0 = {E0} GeV, B = {B:.1e} T, T = {T} fs, dt = {DT} fs")
print(f"Bcr = {BCR:.4e} T, gamma0 = {G0:.1f}, chi0 = {CHI0:.4f}")
print(f"alpha m/gamma0 = {r0:.4f} 1/fs")
print(f"F(xi=0.1): time integral {F_time_integral(0.1, CHI0):.6f}, Bessel {F_of_w(w_of_xi(0.1, CHI0), CHI0):.6f}")
print(f"N = {N0:.5f}, P = {P0:.6f}, mean xi = {P0/N0:.5f}, A = {A:.5f}")
print(f"classical N = {5*CHI0/(2*np.sqrt(3)):.5f}, classical P = {2*CHI0**2/3:.5f}")
print(f"W = {r0*N0:.4f} 1/fs, x = W dt = {r0*N0*DT:.4f}, loss rate = {r0*P0:.5f} 1/fs")
for x0 in (1e-4, 1e-3, 1e-2):
    n1, p1 = log_quad(0, x0), log_quad(1, x0)
    na, pa = 3*A*x0**(1/3)-x0/3, 0.75*A*x0**(4/3)-x0**2/6
    assert abs(na/n1-1) < 0.6*x0 and abs(pa/p1-1) < 0.6*x0
    tf = G0/MC2_HBAR*(24*(1-x0)/(x0*CHI0**2))**(1/3)
    print(f"xi0={x0:.0e}: N</N = {n1/N0:.4f} (law {na/N0:.4f}), P</P = {p1/P0:.3e} (law {pa/P0:.3e})")
    print(f"   formation time = {tf:.3f} fs, W*tau_f = {tf*r0*N0:.3f}")

def inverse_spline(chi):                                   # w(y) and N
    c = CubicSpline(wg, density(wg, chi)).c; h = wg[1]
    S = np.cumsum((c[0]*h**4/4+c[1]*h**3/3+c[2]*h**2/2+c[3]*h)[::-1])[::-1]
    y = -np.log(S/S[0]); keep = y < 25
    return CubicSpline(y[keep], wg[:-1][keep]), S[0]
cum = CubicSpline(wg, density(wg, CHI0)).antiderivative()
cdf = lambda xi: cum(w_of_xi(xi, CHI0))/cum(WMAX)
NB, YMAX = 400, 16.0
edges = np.linspace(0, 1, NB+1); h = 1/NB
bias_u = np.sum(np.diff(cdf(edges))*(edges[1:]+edges[:-1])/2)-P0/N0
zeta = float(mp.zeta(-mp.mpf(1)/3))
law_u = -zeta*3*A/N0*h**(4/3)-h**2/(36*N0)
assert abs(bias_u/law_u-1) < 1e-3
winv, _ = inverse_spline(CHI0)
g8, w8 = np.polynomial.legendre.leggauss(8)
def smooth_bias(nb):
    yk = np.linspace(0, YMAX, nb+1); hy = yk[1]
    y = (yk[:-1, None]+hy*(g8+1)/2).ravel(); wt = np.tile(w8*hy/2, nb)*np.exp(-y)
    mean = np.sum(wt*xi_of_w(np.interp(y, yk, winv(yk)), CHI0))+np.exp(-YMAX)*xi_of_w(winv(YMAX), CHI0)
    w = winv(y); dxi = 4.5*CHI0*w**2/(1+1.5*CHI0*w**3)**2
    return mean-P0/N0, hy**2/12*np.sum(wt*dxi*winv(y, 2))
bs, ls = smooth_bias(NB); bs2, _ = smooth_bias(NB//2)
assert abs(bs/ls-1) < 0.01 and abs(bs2/bs-4) < 0.05
print(f"zeta(-1/3) = {zeta:.5f}; tables with {NB} bins, ymax = {YMAX}")
print(f"bias of mean xi, uniform xi: {bias_u:.4e} (law {law_u:.4e})")
print(f"bias of mean xi, w(y): {bs:.4e} (law {ls:.4e}), ratio on halving {bs2/bs:.3f}")

lc = np.linspace(np.log(1e-4), 0, 161); yk = np.linspace(0, YMAX, NB+1)
inv = [inverse_spline(np.exp(l)) for l in lc]
WT = np.array([s(yk) for s, _ in inv]); NT = np.array([n for _, n in inv])/np.exp(lc)
rate = lambda g: RATE0*b*np.interp(np.log(b*g), lc, NT)
def sample_xi(chi):
    u = np.clip((np.log(chi)-lc[0])/(lc[1]-lc[0]), 0, lc.size-1-1e-9)
    v = np.minimum(rng.exponential(size=chi.size)/yk[1], NB-1e-9)
    i, j = u.astype(int), v.astype(int); p, q = u-i, v-j
    w = (1-p)*((1-q)*WT[i, j]+q*WT[i, j+1])+p*((1-q)*WT[i+1, j]+q*WT[i+1, j+1])
    return xi_of_w(w, chi)
M = 300000
ks = np.max(np.abs(cdf(np.sort(sample_xi(np.full(M, CHI0))))-(np.arange(M)+0.5)/M))
assert ks < 2/np.sqrt(M)
print(f"samples M = {M}, KS distance*sqrt(M) = {ks*np.sqrt(M):.3f}")

x, ns, K = 0.5, 60, 200000                                 # constant rate, no recoil
cnt = {}
for carry in (0, 1):
    tau = rng.exponential(size=K); n = np.zeros(K)
    for _ in range(ns):
        tau -= x; e = tau <= 0; n[e] += 1
        tau[e] = carry*tau[e]+rng.exponential(size=e.sum())
    cnt[carry] = n
pend = np.zeros(K)
while (tau <= 0).any():
    e = tau <= 0; pend[e] += 1; tau[e] += rng.exponential(size=e.sum())
near = lambda a, v: abs(a.mean()-v) < 4*a.std()/np.sqrt(a.size)
Q = x**2/(2*(1-x))
assert near(cnt[0], ns*(1-np.exp(-x))) and near(pend, Q) and near(cnt[1], ns*x-Q)
print(f"x = {x}, {ns} steps: discard count {cnt[0].mean():.3f} (law {ns*(1-np.exp(-x)):.3f})")
print(f"   carry count {cnt[1].mean():.3f} (law {ns*x-Q:.3f}), backlog {pend.mean():.4f} (law {Q:.4f})")

Wt = lambda t: r0*moments(CHI0*t/T)[0]                     # linear ramp of the field
depth = quad(Wt, 0, T, epsabs=1e-12, epsrel=1e-12)[0]; NS = int(round(T/DT))
eL = DT*sum(Wt(k*DT) for k in range(NS))-depth
eM = DT*sum(Wt((k+0.5)*DT) for k in range(NS))-depth
lawL = -DT/2*Wt(T)
lawM = -DT**2/24*((Wt(T+0.01)-Wt(T-0.01))/0.02-r0*5*CHI0/(2*np.sqrt(3)*T))
assert abs(eL/lawL-1) < 0.01 and abs(eM/lawM-1) < 0.01
print(f"ramp depth {depth:.4f}; left error {eL:.4f} (law {lawL:.4f})")
print(f"   midpoint error {eM:.3e} (law {lawM:.3e})")

def operators(n, xi0=None):      # generator, rate, loss rate of photons below xi0
    xn = np.cos(np.pi*(np.arange(n)+0.5)/n); gam = G0*(1+xn)/2; chi = (b*gam)[:, None]
    Vi = np.linalg.inv(ch.chebvander(xn, n-1))
    top = WMAX+0*chi if xi0 is None else w_of_xi(xi0, chi)
    w = top*(gx+1)/2; wt = density(w, chi)*gw*top/2*RATE0/gam[:, None]; xi = xi_of_w(w, chi)
    WJ = np.einsum('iq,iqk->ik', wt, ch.chebvander(2*gam[:, None]*(1-xi)/G0-1, n-1)) @ Vi
    D = ch.chebvander(xn, n-2) @ ch.chebder(np.eye(n)) @ Vi*2/G0
    return WJ-np.diag(wt.sum(1)), wt.sum(1), (wt*xi).sum(1), gam, D, np.ones(n) @ Vi
NC = 48
L, W, _, gam, D, top = operators(NC); f = gam/G0*E0; I = np.eye(NC)
exact = lambda Lx: top @ expm(T*Lx) @ f
gfun = lambda z: -np.expm1(-np.maximum(z, 1e-12))/np.maximum(z, 1e-12)
def step(Lx, Wx, dt, discard):
    return I+dt*(gfun(Wx*dt)[:, None] if discard else 1.0)*Lx
def stepped(Lx, Wx, dt, discard):
    return top @ np.linalg.matrix_power(step(Lx, Wx, dt, discard), int(round(T/dt))) @ f
Eex = exact(L); o = operators(64)
assert abs(o[5] @ expm(T*o[0]) @ (o[3]/G0*E0)/Eex-1) < 1e-6
aug = np.zeros((NC+1, NC+1)); aug[:NC, :NC] = L; aug[:NC, NC] = W
Nex = top @ expm(T*aug)[:NC, NC]
S1 = step(L, W, DT, 1); v = np.zeros(NC)
for _ in range(NS): v = S1 @ v-np.expm1(-W*DT)
Ndis = top @ v
blk = np.block([[L, -0.5*(np.diag(W) @ L+L @ L)], [0*L, L]])
slope = {1: top @ expm(T*blk)[:NC, NC:] @ f, 0: -0.5*T*top @ L @ L @ expm(T*L) @ f}
for dis in (0, 1):
    assert abs((stepped(L, W, 0.05, dis)-Eex)/(0.05*slope[dis])-1) < 0.02

def mc(scheme):
    g = np.full(M, G0); n = np.zeros(M)
    if scheme == "event":
        t = np.zeros(M); a = np.arange(M)
        while a.size:
            t[a] += rng.exponential(size=a.size)/rate(g[a]); a = a[t[a] < T]
            g[a] *= 1-sample_xi(b*g[a]); n[a] += 1
        return g/G0*E0, n
    tau = rng.exponential(size=M)
    for _ in range(NS):
        dep = rate(g)*DT; tau -= dep
        e = rng.random(M) < dep if scheme == "bernoulli" else tau <= 0
        g[e] *= 1-sample_xi(b*g[e]); n[e] += 1
        tau[e] = (scheme == "carry")*tau[e]+rng.exponential(size=e.sum())
    return g/G0*E0, n
res = {s: mc(s) for s in ("event", "bernoulli", "discard", "carry")}
Eb, Ed = stepped(L, W, DT, 0), stepped(L, W, DT, 1)
assert near(res["event"][0], Eex) and near(res["event"][1], Nex)
assert near(res["bernoulli"][0], Eb) and near(res["discard"][0], Ed) and near(res["discard"][1], Ndis)
assert abs(res["carry"][0].mean()-Eex) < 0.25*(Ed-Eex)
print(f"backward equation: <E(T)> = {Eex:.4f} GeV, photons = {Nex:.3f}")
print(f"step operator: Bernoulli {Eb:.4f} GeV; discard {Ed:.4f} GeV, photons {Ndis:.3f}")
for s, (en, n) in res.items():
    print(f"MC {s}: <E(T)> = {en.mean():.4f} +- {en.std()/np.sqrt(M):.4f} GeV, photons {n.mean():.3f}")
print(f"first-order slopes: Bernoulli {slope[0]:.5f}, discard {slope[1]:.5f} GeV/fs")
for dt in (1.0, 0.5, 0.25, 0.05):
    print(f"dt = {dt} fs: bias Bernoulli {stepped(L, W, dt, 0)-Eex:.5f}, discard {stepped(L, W, dt, 1)-Eex:.5f} GeV")

def cut(xi0):
    Ls, Ws, Ps = operators(NC, xi0)[:3]
    return L-Ls, W-Ws, L-Ls-(Ps*gam)[:, None]*D
c1, c2 = cut(1e-3), cut(2e-3)
pl = [exact(c[0])-Eex for c in (c1, c2)]; dr = [exact(c[2])-Eex for c in (c1, c2)]
ep, ed = np.log2(pl[1]/pl[0]), np.log2(dr[1]/dr[0])
assert abs(ep-4/3) < 0.05 and abs(ed-7/3) < 0.05
print(f"cutoff bias xi0=1e-3, 2e-3: {pl[0]:.3e}, {pl[1]:.3e} GeV, exponent {ep:.3f}")
print(f"with drift restored: {dr[0]:.3e}, {dr[1]:.3e} GeV, exponent {ed:.3f}")
chg = [(stepped(c1[0], c1[1], DT, k)-exact(c1[0]))/(stepped(L, W, DT, k)-Eex) for k in (0, 1)]
assert abs(chg[0]-1) < 0.02 and chg[1] < 0.9
print(f"step bias with/without cutoff 1e-3: Bernoulli {chg[0]:.4f}, discard {chg[1]:.4f}")

for dt in (0.01, DT):                                      # best cutoff, frozen gamma
    def kept(l):
        n1, p1 = moments(CHI0, np.exp(l))
        return (1-p1/P0)*gfun(r0*(N0-n1)*dt)
    xs = np.exp(minimize_scalar(lambda l: -kept(l), bounds=(-14, -1.5), method="bounded",
                                options={"xatol": 1e-8}).x)
    n1, p1 = moments(CHI0, xs); z = r0*(N0-n1)*dt
    xfix = dt*r0*(P0-p1)*(1/z-1/np.expm1(z)); assert abs(xs/xfix-1) < 1e-3
    gain = kept(np.log(xs))-gfun(r0*N0*dt); glaw = 9/8*r0*A*dt*(dt*r0*P0/2)**(1/3)
    if dt < 0.1:
        assert abs(xs/(dt*r0*P0/2)-1) < 2e-3 and abs(gain/glaw-1) < 0.01
    print(f"dt = {dt} fs: xi* = {xs:.4e} (condition {xfix:.4e}, small-dt {dt*r0*P0/2:.4e})")
    print(f"   missing loss {1-gfun(r0*N0*dt):.4e} -> {1-kept(np.log(xs)):.4e}, gain {gain:.3e} (small-dt {glaw:.3e})")
tot = [stepped(*cut(k*xs)[:2], DT, 1)-Eex for k in (1, 4)]
assert tot[0] < Ed-Eex and tot[1] > tot[0]
print(f"cutoff photon energy xi* E0 = {xs*E0:.4f} GeV")
print(f"discard total bias: none {Ed-Eex:.4f}, xi* {tot[0]:.4f}, 4 xi* {tot[1]:.4f} GeV")
print("all good")
```

It prints:

```
input: E0 = 5.0 GeV, B = 2.0e+05 T, T = 20.0 fs, dt = 1.0 fs
Bcr = 4.4140e+09 T, gamma0 = 9784.8, chi0 = 0.4434
alpha m/gamma0 = 0.5790 1/fs
F(xi=0.1): time integral 0.982115, Bessel 0.982115
N = 0.51873, P = 0.042622, mean xi = 0.08217, A = 0.30097
classical N = 0.63992, classical P = 0.13104
W = 0.3003 1/fs, x = W dt = 0.3003, loss rate = 0.02468 1/fs
xi0=1e-04: N</N = 0.0807 (law 0.0807), P</P = 2.454e-05 (law 2.454e-05)
   formation time = 1.347 fs, W*tau_f = 0.405
xi0=1e-03: N</N = 0.1734 (law 0.1734), P</P = 5.255e-04 (law 5.257e-04)
   formation time = 0.625 fs, W*tau_f = 0.188
xi0=1e-02: N</N = 0.3680 (law 0.3686), P</P = 1.098e-02 (law 1.102e-02)
   formation time = 0.289 fs, W*tau_f = 0.087
zeta(-1/3) = -0.27734; tables with 400 bins, ymax = 16.0
bias of mean xi, uniform xi: 1.6345e-04 (law 1.6346e-04)
bias of mean xi, w(y): -4.4932e-06 (law -4.4925e-06), ratio on halving 3.999
samples M = 300000, KS distance*sqrt(M) = 0.909
x = 0.5, 60 steps: discard count 23.599 (law 23.608)
   carry count 29.741 (law 29.750), backlog 0.2506 (law 0.2500)
ramp depth 3.1683; left error -0.1506 (law -0.1502)
   midpoint error 2.274e-04 (law 2.276e-04)
backward equation: <E(T)> = 3.1713 GeV, photons = 6.196
step operator: Bernoulli 3.1514 GeV; discard 3.3465 GeV, photons 5.305
MC event: <E(T)> = 3.1740 +- 0.0019 GeV, photons 6.186
MC bernoulli: <E(T)> = 3.1522 +- 0.0018 GeV, photons 6.185
MC discard: <E(T)> = 3.3498 +- 0.0018 GeV, photons 5.307
MC carry: <E(T)> = 3.1884 +- 0.0019 GeV, photons 6.103
first-order slopes: Bernoulli -0.01955, discard 0.18397 GeV/fs
dt = 1.0 fs: bias Bernoulli -0.01988, discard 0.17516 GeV
dt = 0.5 fs: bias Bernoulli -0.00986, discard 0.08979 GeV
dt = 0.25 fs: bias Bernoulli -0.00491, discard 0.04544 GeV
dt = 0.05 fs: bias Bernoulli -0.00098, discard 0.00918 GeV
cutoff bias xi0=1e-3, 2e-3: 8.062e-04, 2.020e-03 GeV, exponent 1.325
with drift restored: 1.813e-08, 9.081e-08 GeV, exponent 2.325
step bias with/without cutoff 1e-3: Bernoulli 0.9994, discard 0.8099
dt = 0.01 fs: xi* = 1.2333e-04 (condition 1.2333e-04, small-dt 1.2339e-04)
   missing loss 1.5002e-03 -> 1.4029e-03, gain 9.733e-05 (small-dt 9.760e-05)
dt = 1.0 fs: xi* = 1.1798e-02 (condition 1.1798e-02, small-dt 1.2339e-02)
   missing loss 1.3620e-01 -> 9.8975e-02, gain 3.723e-02 (small-dt 4.530e-02)
cutoff photon energy xi* E0 = 0.0590 GeV
discard total bias: none 0.1752, xi* 0.1198, 4 xi* 0.1789 GeV
all good
```
